# Threading-Dislocation Density and the Inverse-Thickness Law: a numerical check

```python
"""Threading-dislocation density in a growing film.
Result under test: d(rho)/dh = -K rho^2 gives rho = rho0/(1 + K rho0 h),
which tends to 1/(K h), with K = (8/pi) f r tan(alpha).
rho: lines per surface area; rho0: its initial value; h: added thickness;
r: capture radius; alpha: lean from the growth normal, random azimuth;
f: fraction of partners with the opposite Burgers vector.
The simulation uses r as length unit and sideways travel s = h tan(alpha).
It moves exit points on straight paths and never uses the rate equation.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.spatial import cKDTree

# Reaction table from the six a-type Burgers vectors:
# -1 no reaction, 6 annihilation, 0..5 index of the fusion product.
burgers_angle = np.arange(6) * np.pi / 3
burgers = np.column_stack((np.cos(burgers_angle), np.sin(burgers_angle)))
full_table = np.full((6, 6), -1)
for p in range(6):
    for q in range(6):
        total = burgers[p] + burgers[q]
        if np.linalg.norm(total) < 1e-9:
            full_table[p, q] = 6
        for k in range(6):
            if np.linalg.norm(total - burgers[k]) < 1e-9:
                full_table[p, q] = k
annihilation_table = np.where(full_table == 6, 6, -1)
all_react_table = np.full((6, 6), 6)
f_opposite = np.mean(full_table == 6)
f_fusion = np.mean((full_table >= 0) & (full_table < 6))


def simulate(count, density, marks, table, seed, locked=False):
    """Return densities (per r^2) at the given sideways travels (in r)."""
    rng = np.random.default_rng(seed)
    box = np.sqrt(count / density)
    pos = rng.random((count, 2)) * box
    kind = np.arange(count) % 6
    angle = rng.random(count) * 2 * np.pi
    if locked:
        angle = kind * np.pi / 3 + np.pi / 2
    vel = np.column_stack((np.cos(angle), np.sin(angle)))
    travel, result = 0.0, []
    for mark in marks:
        while travel < mark - 1e-9:
            step = min(0.3 * box / np.sqrt(len(pos)), mark - travel)
            tree = cKDTree(pos, boxsize=box)
            pairs = tree.query_pairs(1 + 2 * step, output_type="ndarray")
            pairs = pairs[table[kind[pairs[:, 0]], kind[pairs[:, 1]]] >= 0]
            i, j = pairs[:, 0], pairs[:, 1]
            gap = pos[i] - pos[j]
            gap -= box * np.round(gap / box)
            rel = vel[i] - vel[j]
            a = np.sum(rel**2, axis=1) + 1e-30
            b = np.sum(gap * rel, axis=1)
            c = np.sum(gap**2, axis=1) - 1
            disc = b * b - a * c
            entry = (-b - np.sqrt(np.maximum(disc, 0))) / a
            entry = np.where((b < 0) & (disc > 0), entry, np.inf)
            entry = np.where(c <= 0, 0.0, entry)
            hits = np.flatnonzero(entry <= step)
            hits = hits[np.argsort(entry[hits])]
            busy = np.zeros(len(pos), bool)
            keep = np.ones(len(pos), bool)
            for n in hits:
                u, w, t = i[n], j[n], entry[n]
                if busy[u] or busy[w]:
                    continue
                busy[u] = busy[w] = True
                keep[w] = False
                outcome = table[kind[u], kind[w]]
                if outcome == 6:
                    keep[u] = False
                else:
                    middle = pos[w] + vel[w] * t + (gap[n] + rel[n] * t) / 2
                    new = rng.random() * 2 * np.pi
                    vel[u] = np.cos(new), np.sin(new)
                    pos[u] = middle - vel[u] * t
                    kind[u] = outcome
            pos = (pos + vel * step)[keep] % box
            pos[pos >= box] = 0.0
            vel, kind = vel[keep], kind[keep]
            travel += step
        result.append(len(pos) / box**2)
    return np.array(result)


def integrate(rhs, start, end):
    sol = solve_ivp(rhs, (0, end), start, method="LSODA",
                    rtol=1e-10, atol=1e-17)
    assert sol.success
    return sol.y[:, -1]


# Mean relative drift of two unit-speed exit points, from vectors.
mean_drift = quad(lambda x: np.hypot(1 - np.cos(x), np.sin(x)),
                  0, 2 * np.pi)[0] / (2 * np.pi)
assert abs(mean_drift - 4 / np.pi) < 1e-9

# Annihilation coefficient (in units r tan(alpha)) from moving points.
dilute = 1e-3
k_unit = 8 / np.pi


def measured_coefficient(count, expected, reach, table, seed):
    s = reach / (expected * dilute)
    end = simulate(count, dilute, [s], table, seed)[0]
    return (1 / end - 1 / dilute) / s


k_all = measured_coefficient(20000, k_unit, 9, all_react_table, 1)
k_opp_formula = k_unit * f_opposite
k_opp = measured_coefficient(9000, k_opp_formula, 5, annihilation_table, 2)
k_fus_formula = k_unit * (f_opposite + f_fusion / 2)
k_fus = measured_coefficient(9000, k_fus_formula, 5, full_table, 3)
# Tolerances cover counting noise of the survivors and finite density.
assert abs(k_all / k_unit - 1) < 0.08
assert abs(k_opp / k_opp_formula - 1) < 0.12
assert abs(k_fus / k_fus_formula - 1) < 0.12

# Example: thick GaN layer, rough typical inputs; lengths in nm.
CM2 = 1e14                      # nm^2 in one cm^2
rho0 = 5e9 / CM2
radius, lean_deg, film = 50.0, 20.0, 50e3
slope = np.tan(np.radians(lean_deg))
K = k_unit * f_opposite * radius * slope


def law(initial, h, coefficient=K):
    return initial / (1 + coefficient * initial * h)


def rate_solution(initial, h):
    return integrate(lambda t, y: -K * y**2, [initial], h)[0]


for initial in (0.2 * rho0, rho0, 2 * rho0):
    for h in (1e3, film):
        assert abs(rate_solution(initial, h) / law(initial, h) - 1) < 1e-6
x_film = K * rho0 * film
sensitivity = np.log(rate_solution(1.01 * rho0, film)
                     / rate_solution(rho0 / 1.01, film)) / (2 * np.log(1.01))
assert abs(sensitivity * (1 + x_film) - 1) < 1e-3
h_ten = 9 / (K * rho0)
assert abs(rate_solution(rho0, h_ten) * K * h_ten - 0.9) < 1e-6

# Burgers imbalance: each opposite pair of populations has excess eps.
eps = 0.02
pair_rate = K / f_opposite
plus0, minus0 = rho0 / 6 * (1 + eps), rho0 / 6 * (1 - eps)


def imbalance_rhs(t, y):
    loss = -pair_rate * y[0] * y[1]
    return [loss, loss]


unbalanced = 3 * integrate(imbalance_rhs, [plus0, minus0], film).sum()
excess = plus0 - minus0
ratio = minus0 / plus0 * np.exp(-pair_rate * excess * film)
assert abs(unbalanced / (3 * excess * (1 + ratio) / (1 - ratio)) - 1) < 1e-6
residue_unbalanced = 3 * integrate(imbalance_rhs, [plus0, minus0],
                                  200 * film).sum()
assert abs(residue_unbalanced / (eps * rho0) - 1) < 1e-4

# Half of the lines vertical: these meet only leaning partners.
k_vertical = f_opposite * 2 * radius * slope


def vertical_rhs(t, y):
    leaning, vertical = y
    cross = k_vertical * leaning * vertical
    return [-K * leaning**2 - cross, -cross]


half = [rho0 / 2, rho0 / 2]
with_vertical = integrate(vertical_rhs, half, film).sum()
residue_vertical = integrate(vertical_rhs, half, 100 * film).sum()
a_ratio = 4 / np.pi
survival = (1 + (a_ratio - 1)) ** (-1 / (a_ratio - 1))
assert abs(residue_vertical / (rho0 / 2 * survival) - 1) < 1e-4

# Direct simulation with the example's own numbers.
# With locked azimuths the periodic box, 22 um wide, is too small: one opposite
# pair drifts parallel to a side and has passed every partner in its lane by
# about 30 um, so it stops reacting. In a wide box the density at 50 um is
# about 4e8 cm^-2 and the decay exponent about 0.55.
marks = np.array([film / 4, film]) * slope / radius
area = radius**2
sim = simulate(24000, rho0 * area, marks, annihilation_table, 4) / area
sim_double = simulate(40000, 2 * rho0 * area, marks,
                      annihilation_table, 5) / area
sim_locked = simulate(24000, rho0 * area, marks, annihilation_table, 6,
                      locked=True) / area


def exponent(values):
    return np.log(values[0] / values[1]) / np.log(4)


locked_mean_field = law(rho0, film, f_opposite * 4 * radius * slope)
assert abs(sim[1] / law(rho0, film) - 1) < 0.25
assert abs(sim_double[1] / sim[1] - 1) < 0.3
assert sim_locked[1] > 1.3 * locked_mean_field
assert exponent(sim_locked) < 0.8


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough typical values, thick GaN layer)")
show("initial density", rho0 * CM2, "cm^-2")
show("capture radius", radius, "nm")
show("lean angle", lean_deg, "degrees")
show("added thickness", film / 1e3, "um")
print("COEFFICIENT")
show("tan(lean)", slope)
show("mean relative drift / tan(lean)", mean_drift)
show("fraction of opposite partners", f_opposite)
show("fraction of fusing partners", f_fusion)
show("K", K, "nm")
show("K/(r tan), all pairs react, formula", k_unit)
show("K/(r tan), all pairs react, simulated", k_all, digits=3)
show("K/(r tan), opposite only, formula", k_opp_formula)
show("K/(r tan), opposite only, simulated", k_opp, digits=3)
show("K/(r tan), with fusion, formula", k_fus_formula)
show("K/(r tan), with fusion, simulated", k_fus, digits=3)
print("THICKNESS LAW")
show("characteristic thickness 1/(K rho0)", 1 / (K * rho0) / 1e3, "um")
show("thickness for 10 percent closeness", h_ten / 1e3, "um")
show("K rho0 h at full thickness", x_film)
show("sensitivity d ln rho/d ln rho0", sensitivity)
print("density in cm^-2 for rho0 = 1e9, 5e9, 1e10 cm^-2; then 1/(K h)")
for h in (1e3, 5e3, 20e3, 50e3):
    row = [law(d / CM2, h) * CM2 for d in (1e9, 5e9, 1e10)]
    row.append(CM2 / (K * h))
    print(f"h = {h / 1e3:g} um: " + ", ".join(f"{v:.3e}" for v in row))
print("NEGLECTED EFFECTS at full thickness, without fusion unless stated")
show("r sqrt(rho0)", radius * np.sqrt(rho0), digits=3)
show("simulated density", sim[1] * CM2, "cm^-2", 3)
show("simulated / rate law", sim[1] / law(rho0, film), digits=3)
show("simulated density, doubled rho0", sim_double[1] * CM2, "cm^-2", 3)
k_with_fusion = k_fus_formula * radius * slope
show("density with fusion", law(rho0, film, k_with_fusion) * CM2, "cm^-2", 3)
k_small = K * np.tan(np.radians(5)) / slope
show("K at 5 degrees lean", k_small, "nm", 3)
show("density at 5 degrees lean", law(rho0, film, k_small) * CM2, "cm^-2", 3)
show("Burgers imbalance", 100 * eps, "percent")
show("density with imbalance", unbalanced * CM2, "cm^-2", 3)
show("final residue with imbalance", residue_unbalanced * CM2, "cm^-2", 3)
show("density, half vertical", with_vertical * CM2, "cm^-2", 3)
show("final residue, half vertical", residue_vertical * CM2, "cm^-2", 3)
show("final surviving fraction of vertical lines", survival, digits=3)
show("density, locked azimuths, simulated, small box", sim_locked[1] * CM2,
     "cm^-2", 3)
show("density, locked azimuths, rate law", locked_mean_field * CM2,
     "cm^-2", 3)
show("decay exponent 12.5 to 50 um, random azimuths", exponent(sim), digits=2)
show("decay exponent 12.5 to 50 um, locked, small box",
     exponent(sim_locked), digits=2)
print("verified")
```

Output:

```
INPUTS (rough typical values, thick GaN layer)
initial density: 5e+09 cm^-2
capture radius: 50 nm
lean angle: 20 degrees
added thickness: 50 um
COEFFICIENT
tan(lean): 0.364
mean relative drift / tan(lean): 1.273
fraction of opposite partners: 0.1667
fraction of fusing partners: 0.3333
K: 7.724 nm
K/(r tan), all pairs react, formula: 2.546
K/(r tan), all pairs react, simulated: 2.5
K/(r tan), opposite only, formula: 0.4244
K/(r tan), opposite only, simulated: 0.439
K/(r tan), with fusion, formula: 0.8488
K/(r tan), with fusion, simulated: 0.83
THICKNESS LAW
characteristic thickness 1/(K rho0): 2.589 um
thickness for 10 percent closeness: 23.3 um
K rho0 h at full thickness: 19.31
sensitivity d ln rho/d ln rho0: 0.04924
density in cm^-2 for rho0 = 1e9, 5e9, 1e10 cm^-2; then 1/(K h)
h = 1 um: 9.283e+08, 3.607e+09, 5.642e+09, 1.295e+10
h = 5 um: 7.214e+08, 1.706e+09, 2.057e+09, 2.589e+09
h = 20 um: 3.930e+08, 5.732e+08, 6.080e+08, 6.474e+08
h = 50 um: 2.057e+08, 2.462e+08, 2.524e+08, 2.589e+08
NEGLECTED EFFECTS at full thickness, without fusion unless stated
r sqrt(rho0): 0.354
simulated density: 2.47e+08 cm^-2
simulated / rate law: 1
simulated density, doubled rho0: 2.63e+08 cm^-2
density with fusion: 1.26e+08 cm^-2
K at 5 degrees lean: 1.86 nm
density at 5 degrees lean: 8.86e+08 cm^-2
Burgers imbalance: 2 percent
density with imbalance: 2.6e+08 cm^-2
final residue with imbalance: 1e+08 cm^-2
density, half vertical: 1.07e+09 cm^-2
final residue, half vertical: 1.03e+09 cm^-2
final surviving fraction of vertical lines: 0.413
density, locked azimuths, simulated, small box: 4.66e+08 cm^-2
density, locked azimuths, rate law: 1.6e+08 cm^-2
decay exponent 12.5 to 50 um, random azimuths: 0.9
decay exponent 12.5 to 50 um, locked, small box: 0.46
verified
```
